# Linear and exponential step-height decay in oxide polishing: a program that tests the result

```python
"""Step-height decay in oxide polishing.
Result under test: with a linear one-sided pad and Preston removal,
  h = h0 - K t / rho                 until h = hc = P / (rho k),
  h = hc exp(-(t - tc) / tau)        afterwards, tau = rho hc / K.
h: step height (nm), rho: raised area fraction, P: mean pressure (kPa),
K: blanket removal rate (nm/s), k: pad stiffness (kPa/nm), t: time (s).
If h0 <= hc the decay is exponential from the start.
The test side solves the load balance on a surface of many cells and
moves every cell by Preston's law, without using the formulas above.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical values for silica-slurry polishing of silicon dioxide
P_REF = 30.0          # kPa
SPEED = 1.0           # m/s
K_REF = 4.0           # nm/s
STIFFNESS = 0.3       # kPa/nm
RHO = 0.5
H0 = 700.0            # nm
TARGET = 10.0         # nm
RATE_PER_PRESSURE = K_REF / P_REF   # nm/s per kPa at the chosen speed
CELLS = 20
DT = 0.1              # s
T_END = 160.0         # s


def pad_pressure(z, mean_pressure, stiffness, power=1):
    """Pressure on each cell from one-sided springs carrying the load."""
    def excess(plane):
        compression = np.maximum(z - plane, 0.0)
        return np.mean(stiffness * compression**power) - mean_pressure
    low = z.min() - (mean_pressure / stiffness)**(1 / power) - 1.0
    plane = brentq(excess, low, z.max(), xtol=1e-10)
    return stiffness * np.maximum(z - plane, 0.0)**power


def surface(rho, step):
    z = np.zeros(CELLS)
    z[:round(CELLS * rho)] = step
    return z


def simulate(rho, pressure, h0):
    """Midpoint integration of the height of every cell."""
    z = surface(rho, h0)
    rows = []
    for i in range(round(T_END / DT) + 1):
        p = pad_pressure(z, pressure, STIFFNESS)
        rows.append((i * DT, z[0] - z[-1], h0 - z[0], -z[-1], p[-1]))
        middle = z - 0.5 * DT * RATE_PER_PRESSURE * p
        p_mid = pad_pressure(middle, pressure, STIFFNESS)
        z = z - DT * RATE_PER_PRESSURE * p_mid
    return np.array(rows).T


def law(rho, pressure, h0, stiffness=STIFFNESS):
    """Blanket rate, contact height, contact time and decay time."""
    rate = RATE_PER_PRESSURE * pressure
    hc = pressure / (rho * stiffness)
    tc = max(0.0, rho * (h0 - hc) / rate)
    return rate, hc, tc, rho * hc / rate


def step_formula(t, rho, pressure, h0):
    rate, hc, tc, tau = law(rho, pressure, h0)
    late = min(h0, hc) * np.exp(-(t - tc) / tau)
    return np.where(t < tc, h0 - rate * t / rho, late)


# Whole curves: three densities, double pressure, start below contact height
cases = [(0.3, P_REF, H0), (0.5, P_REF, H0), (0.7, P_REF, H0),
         (0.5, 2 * P_REF, H0), (0.5, P_REF, 100.0)]
runs = {}
case_lines = []
worst = 0.0
for case in cases:
    rho, pressure, h0 = case
    t, h, top, trench, p_trench = runs[case] = simulate(*case)
    rate, hc, tc, tau = law(*case)
    h_law = step_formula(t, *case)
    error = np.max(np.abs(h - h_law))
    worst = max(worst, error)
    assert error < 0.02          # time-step error at the contact kink
    top_law = rate * t + (1 - rho) * (h0 - h_law)
    trench_law = rate * t - rho * (h0 - h_law)
    assert np.max(np.abs(top - top_law)) < 0.02
    assert np.max(np.abs(trench - trench_law)) < 0.02
    t_touch = t[np.argmax(p_trench > 1e-7)]
    assert abs(t_touch - tc) < 1.5 * DT
    i, j = round(120 / DT), round(150 / DT)
    tau_sim = (t[j] - t[i]) / np.log(h[i] / h[j])
    assert abs(tau_sim / tau - 1) < 1e-4
    # decay time does not depend on density, pressure or starting height
    assert abs(tau_sim * STIFFNESS * RATE_PER_PRESSURE - 1) < 1e-4
    case_lines.append(f"rho {rho:.1f}, P {pressure:.0f} kPa, h0 {h0:.0f} nm:"
                      f" hc {hc:.1f} nm, touch {t_touch:.1f} s,"
                      f" tau {tau_sim:.2f} s")

# Rate and its slope on both sides of first contact, from the pad solver
K, hc, tc, tau = law(RHO, P_REF, H0)


def step_rate(step, stiffness=STIFFNESS, power=1):
    p = pad_pressure(surface(RHO, step), P_REF, stiffness, power)
    return RATE_PER_PRESSURE * (p[0] - p[-1])


assert pad_pressure(surface(RHO, 1.001 * hc), P_REF, STIFFNESS)[-1] == 0
assert pad_pressure(surface(RHO, 0.999 * hc), P_REF, STIFFNESS)[-1] > 0
rate_above, rate_below = step_rate(hc + 1e-3), step_rate(hc - 1e-3)
assert abs(rate_above - K / RHO) < 1e-6
assert abs(rate_above - rate_below) < 1e-3
slope_above = (step_rate(hc + 2) - step_rate(hc + 1)) / 1.0
slope_below = (step_rate(hc - 1) - step_rate(hc - 2)) / 1.0
assert abs(slope_above) < 1e-6
assert abs(slope_below * tau - 1) < 1e-6

# Square-law pad with the same contact height: no single exponential
k_square = P_REF / (RHO * hc**2)
relative_contact = step_rate(hc, k_square, 2) / hc
relative_late = step_rate(0.1, k_square, 2) / 0.1
square_ratio = relative_late / relative_contact
assert abs(square_ratio - 2 * np.sqrt(RHO)) < 2e-3

# Time to the target step, and oxide removed by then
t_target = tc + tau * np.log(hc / TARGET)
t, h, top, trench, _ = runs[(RHO, P_REF, H0)]
t_target_sim = np.interp(-TARGET, -h, t)
assert abs(t_target - t_target_sim) < 0.05
top_target = np.interp(t_target, t, top)
trench_target = np.interp(t_target, t, trench)

# Height difference between regions of unequal density; it lasts only if
# each region keeps the same mean pressure, as assumed here
top_low = runs[(0.3, P_REF, H0)][2]
top_high = runs[(0.7, P_REF, H0)][2]
die_gap = top_low[-1] - top_high[-1]
die_limit = (0.7 - 0.3) * H0
h_low = runs[(0.3, P_REF, H0)][1][-1]
h_high = runs[(0.7, P_REF, H0)][1][-1]
# the gap exceeds its limit only by the steps that still remain
assert abs(die_gap - die_limit) < max(h_low, h_high)

# Asperity spread: pressure grows as exp(compression / length), with the
# length chosen to give the same stiffness on a flat surface
length = P_REF / STIFFNESS


def asperity_rate(step):
    growth = np.exp(step / length)
    return K * (growth - 1) / (RHO * growth + 1 - RHO)


t_asperity = quad(lambda s: 1 / asperity_rate(s), TARGET, H0)[0]
log_part = np.log((1 - np.exp(-H0 / length)) / (1 - np.exp(-TARGET / length)))
t_closed = RHO * (H0 - TARGET) / K + length / K * log_part
assert abs(t_asperity - t_closed) < 1e-5
trench_rate_asperity = K / (RHO * np.exp(hc / length) + 1 - RHO)

# Bulk pad bending: surface response of an elastic half-space (plane strain)
x, z, q, E, nu = sp.symbols("x z q E nu", positive=True)
airy = -(1 + q * z) * sp.exp(-q * z) * sp.cos(q * x) / q**2
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, z, 2)
              + sp.diff(airy, z, 4))
assert sp.simplify(biharmonic) == 0
assert sp.simplify(sp.diff(airy, x, z).subs(z, 0)) == 0
s_zz, s_xx = sp.diff(airy, x, 2), sp.diff(airy, z, 2)
assert sp.simplify(s_zz.subs(z, 0) - sp.cos(q * x)) == 0
strain = (1 - nu**2) / E * (s_zz - nu / (1 - nu) * s_xx)
strain = sp.expand(sp.simplify(strain.subs(x, 0)))
sink = sp.integrate(strain, (z, 0, sp.oo))
assert sp.simplify(sink - 2 * (1 - nu**2) / (E * q)) == 0

PLANE_MODULUS = 3.0e5     # kPa, rough value for a hard polyurethane pad
PITCH = 1.0e5             # nm
n = 4096
raised = np.arange(n) < RHO * n
spectrum = np.fft.rfft(np.where(raised, P_REF / RHO, 0.0))
wave = 2 * np.pi * np.fft.rfftfreq(n, d=PITCH / n)
response = np.zeros_like(wave)
response[1:] = 2 / (PLANE_MODULUS * wave[1:])
shape = np.fft.irfft(spectrum * response, n)
sag = shape[raised].mean() - shape[~raised].mean()
m = np.arange(1, 2000)
series = np.sum(np.sin(np.pi * m * RHO)**2 / m**3)
sag_series = (2 * P_REF * PITCH * series
              / (np.pi**3 * RHO**2 * (1 - RHO) * PLANE_MODULUS))
assert abs(sag / sag_series - 1) < 1e-3
pitch_limit = PITCH * hc / sag

# Softer warm pad, sublinear Preston law, sloping sidewalls
SOFTENING = 0.7           # stiffness factor, rough for about 20 K of warming
_, hc_soft, tc_soft, tau_soft = law(RHO, P_REF, H0, SOFTENING * STIFFNESS)
t_soft = tc_soft + tau_soft * np.log(hc_soft / TARGET)
EXPONENT = 0.9
tc_sublinear = (H0 - hc) / (K * RHO**(-EXPONENT))
WALL_ANGLE = 80.0         # degrees from the horizontal
density_shift = 2 * H0 / np.tan(WALL_ANGLE * constants.degree) / PITCH

preston = K_REF * constants.nano / (P_REF * constants.kilo * SPEED)
print(f"Mean pressure P: {P_REF:.1f} kPa"
      f" = {P_REF * constants.kilo / constants.psi:.2f} psi")
print(f"Speed V: {SPEED:.1f} m/s")
print(f"Blanket rate K: {K:.2f} nm/s = {K * constants.minute:.0f} nm/min")
print(f"Preston coefficient: {preston:.3e} 1/Pa")
print(f"Pad stiffness k: {STIFFNESS:.2f} kPa/nm")
print(f"Raised area fraction: {RHO:.2f}")
print(f"Initial step h0: {H0:.0f} nm; target step: {TARGET:.0f} nm")
print(f"Contact height hc: {hc:.1f} nm")
print(f"Contact time tc: {tc:.2f} s")
print(f"Decay time tau: {tau:.2f} s")
print(f"Step rate before contact K/rho: {K / RHO:.2f} nm/s")
print(f"Solver step rate just above contact: {rate_above:.4f} nm/s")
print(f"Solver step rate just below contact: {rate_below:.4f} nm/s")
print(f"Curvature of h(t) just after contact: {hc / tau**2:.3f} nm/s^2")
print(f"Time to target, formula: {t_target:.2f} s"
      f" = {t_target / constants.minute:.2f} min")
print(f"Time to target, simulation: {t_target_sim:.2f} s")
print(f"Mean oxide removed at target: {K * t_target:.1f} nm")
print(f"Removed from tops at target: {top_target:.1f} nm")
print(f"Removed from trenches at target: {trench_target:.1f} nm")
for moment in (30, 60, 90, 120, 150):
    value = float(step_formula(moment, RHO, P_REF, H0))
    print(f"Step at {moment} s: formula {value:.2f} nm,"
          f" simulation {h[round(moment / DT)]:.2f} nm")
print("Simulated cases (hc from formula, touch and tau from simulation):")
for line in case_lines:
    print("  " + line)
print(f"Largest formula-simulation difference in h: {worst:.4f} nm")
print(f"Square-law pad, late/contact relative rate: {square_ratio:.3f}")
print(f"Top height gap, rho 0.3 and 0.7, at {T_END:.0f} s: {die_gap:.1f} nm")
print(f"Top height gap, long-time limit: {die_limit:.1f} nm")
print(f"Asperity length P/k: {length:.1f} nm")
print(f"Asperity spread, time to target: {t_asperity:.1f} s")
print(f"Asperity spread, trench rate at hc: {trench_rate_asperity:.2f} nm/s")
print(f"Pad plane-strain modulus: {PLANE_MODULUS / 1e3:.0f} MPa")
print(f"Pattern pitch: {PITCH / 1e3:.0f} um")
print(f"Bulk pad sag into trenches: {sag:.2f} nm")
print(f"Pitch at which sag equals hc: {pitch_limit / 1e6:.2f} mm")
print(f"Softer pad, stiffness factor: {SOFTENING:.2f}")
print(f"Softer pad: hc {hc_soft:.1f} nm, tau {tau_soft:.1f} s")
print(f"Softer pad, time to target: {t_soft:.1f} s")
print(f"Preston exponent {EXPONENT:.1f}, contact time: {tc_sublinear:.1f} s")
print(f"Sidewall angle: {WALL_ANGLE:.0f} degrees")
print(f"Sidewall change of area fraction: {density_shift:.4f}")
print("success")
```

Output:

```
Mean pressure P: 30.0 kPa = 4.35 psi
Speed V: 1.0 m/s
Blanket rate K: 4.00 nm/s = 240 nm/min
Preston coefficient: 1.333e-13 1/Pa
Pad stiffness k: 0.30 kPa/nm
Raised area fraction: 0.50
Initial step h0: 700 nm; target step: 10 nm
Contact height hc: 200.0 nm
Contact time tc: 62.50 s
Decay time tau: 25.00 s
Step rate before contact K/rho: 8.00 nm/s
Solver step rate just above contact: 8.0000 nm/s
Solver step rate just below contact: 8.0000 nm/s
Curvature of h(t) just after contact: 0.320 nm/s^2
Time to target, formula: 137.39 s = 2.29 min
Time to target, simulation: 137.39 s
Mean oxide removed at target: 549.6 nm
Removed from tops at target: 894.6 nm
Removed from trenches at target: 204.6 nm
Step at 30 s: formula 460.00 nm, simulation 460.00 nm
Step at 60 s: formula 220.00 nm, simulation 220.00 nm
Step at 90 s: formula 66.57 nm, simulation 66.57 nm
Step at 120 s: formula 20.05 nm, simulation 20.05 nm
Step at 150 s: formula 6.04 nm, simulation 6.04 nm
Simulated cases (hc from formula, touch and tau from simulation):
  rho 0.3, P 30 kPa, h0 700 nm: hc 333.3 nm, touch 27.6 s, tau 25.00 s
  rho 0.5, P 30 kPa, h0 700 nm: hc 200.0 nm, touch 62.6 s, tau 25.00 s
  rho 0.7, P 30 kPa, h0 700 nm: hc 142.9 nm, touch 97.6 s, tau 25.00 s
  rho 0.5, P 60 kPa, h0 700 nm: hc 400.0 nm, touch 18.8 s, tau 25.00 s
  rho 0.5, P 30 kPa, h0 100 nm: hc 200.0 nm, touch 0.0 s, tau 25.00 s
Largest formula-simulation difference in h: 0.0008 nm
Square-law pad, late/contact relative rate: 1.414
Top height gap, rho 0.3 and 0.7, at 160 s: 282.4 nm
Top height gap, long-time limit: 280.0 nm
Asperity length P/k: 100.0 nm
Asperity spread, time to target: 145.0 s
Asperity spread, trench rate at hc: 0.95 nm/s
Pad plane-strain modulus: 300 MPa
Pattern pitch: 100 um
Bulk pad sag into trenches: 5.43 nm
Pitch at which sag equals hc: 3.68 mm
Softer pad, stiffness factor: 0.70
Softer pad: hc 285.7 nm, tau 35.7 s
Softer pad, time to target: 171.5 s
Preston exponent 0.9, contact time: 67.0 s
Sidewall angle: 80 degrees
Sidewall change of area fraction: 0.0025
success
```
